\section*{Premises and conventions}

I take two equal plane electrodes at $x=0$ (electrode $a$) and $x=l$ (electrode $b$), with a plasma between them. The current density, positive towards $+x$, is imposed as
\begin{equation}
J(t)=J_l\cos\omega_l t+J_h\cos\omega_h t ,\qquad \omega_h>\omega_l ,
\label{J}
\end{equation}
where the subscripts mean low and high frequency, $J_l$ and $J_h$ are peak values, and $e>0$ is the elementary charge. A bar or $\langle\;\rangle$ is a time mean. My premises are these.
\begin{enumerate}
\item Positive ions are singly charged. Their density $n$ is uniform across the gap and constant in time. Negative ions are left out.
\item The electron density is $n$ in the bulk and zero in the sheaths, with a sharp edge between them. The bulk field is neglected against the sheath field, and the bulk displacement current against $J$.
\item The ion conduction current is neglected against $J$ in the sheath motion. Electrodes emit no electrons.
\item Electrons gain energy by friction with the gas in the bulk. Their momentum-transfer frequency $\nu$ is a constant.
\item The ion flux to each electrode is $\Gamma=nu_B$. The electrons lose an energy $\mathcal E$ for each electron--ion pair that reaches the electrodes. Both $u_B$ and $\mathcal E$ are held constant when the drive changes.
\end{enumerate}

\section*{Motion of the sheath edges}

Let sheath $a$ occupy $0<x<s_a(t)$. Gauss's law with charge density $en$, and zero field at the edge, gives
\begin{equation}
E(x,t)=\frac{en}{\varepsilon_0}\,(x-s_a).
\label{E}
\end{equation}
The field is negative, so it drives ions to the electrode. The current in the sheath is displacement current:
\begin{equation}
J=\varepsilon_0\frac{\partial E}{\partial t}=-en\frac{ds_a}{dt}.
\end{equation}
I insert (\ref{J}) and integrate:
\begin{equation}
s_a=\bar s-g(t),\qquad g=s_l\sin\omega_l t+s_h\sin\omega_h t,\qquad s_i=\frac{J_i}{en\omega_i},\quad i=l,h.
\label{sa}
\end{equation}
In sheath $b$ the field is $(en/\varepsilon_0)(x-l+s_b)$, so $J=en\,ds_b/dt$ and $s_b=\bar s_b+g(t)$.

The integration constants follow from charge balance. The imposed current has no mean part, so the ion charge arriving at an electrode must be cancelled by electrons. These can arrive only when the edge touches the electrode. A sheath width cannot be negative, hence its smallest value is zero, and
\begin{equation}
\bar s=\max g,\qquad \bar s_b=-\min g .
\end{equation}
Because $g(-t)=-g(t)$, the two constants are equal. If $\omega_h/\omega_l$ is irrational, the two phases come arbitrarily close to every pair of values (Kronecker's theorem), and the supremum of $g$ gives
\begin{equation}
\boxed{\;\bar s=s_l+s_h\;}
\label{sbar}
\end{equation}

For an integer ratio $N=\omega_h/\omega_l$ I need a bound. The maxima of the fast sine are spaced by $2\pi/N$ in the slow phase, so one of them lies within $\pi/N$ of the slow maximum. Therefore
\begin{equation}
s_l\cos(\pi/N)+s_h\le\max g\le s_l+s_h .
\end{equation}
For 2 and 60 MHz, $N$ is 30, and (\ref{sbar}) exceeds $\max g$ by at most 0.55 percent of $s_l$. I use (\ref{sbar}) from here on.

With equal mean widths, $s_a+s_b=2\bar s$ at every instant. The bulk moves as a block of constant width
\begin{equation}
d=l-2\bar s .
\label{d}
\end{equation}

\section*{Mean sheath voltage}

The potential of the plasma above electrode $a$ is
\begin{equation}
V_a=-\int_0^{s_a}E\,dx=\frac{en}{2\varepsilon_0}\,s_a^2 .
\end{equation}
For the mean I use $\langle\sin\omega_i t\rangle=0$, $\langle\sin^2\omega_i t\rangle=\frac12$ and $\langle\sin\omega_l t\,\sin\omega_h t\rangle=0$. The last one holds for unequal frequencies, with the mean taken over a common period or over a long time. Then
\begin{equation}
\langle s_a^2\rangle=(s_l+s_h)^2+\tfrac12(s_l^2+s_h^2)
=\tfrac32(s_l^2+s_h^2)+2s_ls_h ,
\end{equation}
and so
\begin{equation}
\boxed{\;\bar V=\frac{3en}{4\varepsilon_0}\left(s_l^2+s_h^2+\tfrac43 s_ls_h\right)\;}
\label{Vbar}
\end{equation}
The same value holds for sheath $b$.

To connect this with the ion energy, I add the premise that the ion current density $e\Gamma$ is steady and uniform through the sheath. The uniform $n$ then serves in Gauss's law as a substitute for the true ion profile. The field delivers to the ions the mean power per area $e\Gamma\langle\int_0^{s_a}|E|\,dx\rangle=e\Gamma\bar V$, which is $e\bar V$ per ion. If the ions cross without collisions, they carry this mean energy gain to the electrode.

\section*{Voltage amplitudes}

The voltage across the two sheaths in series, electrode $a$ relative to $b$ without the drop in the bulk, is
\begin{equation}
V_b-V_a=\frac{en}{2\varepsilon_0}(s_b+s_a)(s_b-s_a)=\frac{2en\bar s}{\varepsilon_0}\,g(t).
\end{equation}
The quadratic terms have cancelled, so only the two driving frequencies appear. I call the amplitudes of this voltage $V_l$ and $V_h$:
\begin{equation}
V_i=\frac{2en\bar s\,s_i}{\varepsilon_0}=\frac{2\bar s J_i}{\varepsilon_0\omega_i},
\qquad
\frac{V_l}{V_h}=\frac{s_l}{s_h}=\frac{J_l}{J_h}\,\frac{\omega_h}{\omega_l}.
\label{Vi}
\end{equation}
Adding the two amplitudes gives
\begin{equation}
V_l+V_h=\frac{2en\bar s^2}{\varepsilon_0}.
\label{sum}
\end{equation}
I now write the bracket in (\ref{Vbar}) as $\bar s^2-\frac23 s_ls_h$. By (\ref{Vi}) and (\ref{sum}), $en\,s_ls_h/(2\varepsilon_0)=V_lV_h/[4(V_l+V_h)]$. Hence
\begin{equation}
\bar V=\frac38(V_l+V_h)-\frac{V_lV_h}{4(V_l+V_h)} .
\label{VV}
\end{equation}
The density has dropped out: the two voltage amplitudes alone fix $\bar V$. For $V_h\ll V_l$ I expand to first order,
\begin{equation}
\bar V=\frac38V_l\left(1+\frac{V_h}{3V_l}+\dots\right).
\label{Vexp}
\end{equation}

\section*{Electron power and ion flux}

For the mean electron velocity $u$ in the bulk,
\begin{equation}
m\frac{du}{dt}=-eE-m\nu u,\qquad J=-enu .
\end{equation}
Eliminating $u$ gives the bulk field
\begin{equation}
E=\frac{m}{e^2n}\left(\frac{dJ}{dt}+\nu J\right).
\label{bulk}
\end{equation}
The inertial term contributes $\langle J\,dJ/dt\rangle=\frac12\langle d(J^2)/dt\rangle=0$ to the mean power. The friction term contains $\langle J^2\rangle=\frac12(J_l^2+J_h^2)$, since the cross term averages to zero. Over the width $d$ the electrons absorb, per electrode area,
\begin{equation}
\boxed{\;S_e=\frac{m\nu d}{2e^2n}\,(J_l^2+J_h^2)\;}
\label{Se}
\end{equation}
The proportionality to $J_l^2+J_h^2$ is thus one at given $n$ and $d$.

The loss to both electrodes is $2nu_B\mathcal E$. Setting it equal to $S_e$ gives
\begin{equation}
n^2=Kd\,(J_l^2+J_h^2),\qquad K=\frac{m\nu}{4e^2u_B\mathcal E}.
\label{n}
\end{equation}

\section*{When flux and energy decouple}

The low frequency's part in the electron heating follows from (\ref{Vi}):
\begin{equation}
\frac{J_l^2}{J_h^2}=\left(\frac{\omega_l}{\omega_h}\,\frac{V_l}{V_h}\right)^2 .
\end{equation}
It is small if $\omega_h/\omega_l\gg V_l/V_h$. The high frequency's part in $\bar V$ is small, by (\ref{Vexp}), if $V_l/V_h\gg1$. Together,
\begin{equation}
\boxed{\;\frac{\omega_h}{\omega_l}\gg\frac{V_l}{V_h}\gg1\;}
\label{cond}
\end{equation}
and then
\begin{equation}
\Gamma\simeq u_B\sqrt{Kd}\;J_h,\qquad \bar V\simeq\tfrac38V_l .
\label{control}
\end{equation}
One coupling is left, the bulk width $d=l-2\bar s$, since $\bar s$ grows with $V_l$ at given $n$. It disappears if also $2\bar s\ll l$. Under these conditions the pair of independent controls is the high-frequency \emph{current} and the low-frequency \emph{voltage}.

The choice of the pair matters. Suppose I hold the two voltages instead. From (\ref{Vi}), $J_i=\varepsilon_0\omega_iV_i/(2\bar s)$, and (\ref{sum}) gives $\bar s^2$. Inserting both into (\ref{n}) and dividing by $n$,
\begin{equation}
n=\frac{Kd\,e\varepsilon_0}{2}\;\frac{\omega_h^2V_h^2+\omega_l^2V_l^2}{V_l+V_h}
\;\simeq\;\frac{Kd\,e\varepsilon_0\,\omega_h^2V_h^2}{2V_l},
\label{nV}
\end{equation}
where the last form uses (\ref{cond}). At fixed $V_h$ and $d$ the flux falls as $1/V_l$. The reason is visible in (\ref{Vi}): the low frequency widens the sheath, and a wider sheath passes less high-frequency current for the same voltage.

Two fixed currents do not decouple the quantities either. For $s_l\gg s_h$, (\ref{Vbar}) becomes $\bar V\simeq 3J_l^2/(4en\varepsilon_0\omega_l^2)$. With $n\propto J_h$ at fixed $d$, $\bar V$ varies as $J_l^2/J_h$. Condition (\ref{cond}), together with $2\bar s\ll l$, therefore separates flux and energy for the controls $(J_h,V_l)$.

\section*{Illustration: 2 and 60 MHz in CF$_4$ at 3 Pa}

I treat a model discharge with the gas density of CF$_4$ at 3 Pa. The assumed parameters are a gas temperature of 300 K, a momentum-transfer rate coefficient of 10⁻¹³ m$^3$/s, an electron temperature $T_e$ of 3 eV (in energy units), an energy loss $\mathcal E$ of 100 eV and a gap of 4 cm. The ions are assumed to be CF$_3^+$, with mass $M$ of 69 amu. For $u_B$ I take the Bohm speed $\sqrt{T_e/M}$, which is 2.05 km/s. The ideal-gas law gives $\nu$ as 7.24 × 10⁷ s$^{-1}$.

In case A the controls are $J_h$ at 30 A/m$^2$ and $V_l$ at 400 V. In case B, I double $V_l$ and keep $J_h$. In case C, I double $V_l$ and keep the $V_h$ of case A.

For A and B, (\ref{Vi}) with $\bar s=s_l+s_h$ is a quadratic equation for $s_l$, whose positive root is
\begin{equation}
s_l=-\frac{s_h}{2}+\sqrt{\frac{s_h^2}{4}+\frac{\varepsilon_0V_l}{2en}} ,\qquad s_h=\frac{J_h}{en\omega_h}.
\end{equation}
I put this, $J_l=en\omega_ls_l$ and (\ref{d}) into (\ref{n}) and solve for $n$ numerically. For C, I solve (\ref{nV}) in its full form, with $\bar s$ from (\ref{sum}). In each case I take a root at which a small rise of $n$ makes the loss exceed the absorbed power. If surplus power raises $n$ and a deficit lowers it, a small disturbance then decays.

\medskip
\begin{tabular}{llll}
\hline
Quantity & A & B & C \\
\hline
$V_l$ (V) & 400 & 800 & 800 \\
$V_h$ (V) & 74.7 & 105 & 74.7 \\
$J_l$ (A/m$^2$) & 5.35 & 7.59 & 5.14 \\
$J_h$ (A/m$^2$) & 30 & 30 & 14.4 \\
$n$ (m$^{-3}$) & 7.59 × 10¹⁴ & 7.28 × 10¹⁴ & 3.22 × 10¹⁴ \\
$\bar s$ (mm) & 4.16 & 5.86 & 8.66 \\
$d$ (mm) & 31.7 & 28.3 & 22.7 \\
$\bar V$ (V) & 162 & 316 & 311 \\
$e\Gamma$ (A/m$^2$) & 0.249 & 0.239 & 0.106 \\
\hline
\end{tabular}
\medskip

In case A, $V_l/V_h$ is 5.35, which lies between 1 and the frequency ratio of 30. The low frequency supplies 3.1 percent of the electron power.

I check two premises with the formulas above. By (\ref{bulk}), the high-frequency displacement current in the bulk is a fraction $\omega_h\sqrt{\omega_h^2+\nu^2}\,\varepsilon_0m/(e^2n)$ of $J_h$. This is 0.060 in case A and 0.14 in case C, which has the lowest density. At a point that stays inside the sheath, the low-frequency field amplitude is $ens_l/\varepsilon_0$. A free ion would oscillate there with amplitude $s_l\,e^2n/(\varepsilon_0M\omega_l^2)$, which in case A is 0.12 of $s_l$.

From A to B the mean sheath voltage rises by a factor of 1.95, while the ion flux changes by a factor of 0.959. From A to C the mean voltage rises by a factor of 1.92, but the flux changes by a factor of 0.424. In this model discharge, doubling the low-frequency voltage leaves the flux within a tenth of its value if the high-frequency current is held, and cuts it to less than half if the high-frequency voltage is held.